# Line width and frequency shift from Langevin friction: test program

```python
"""
Result under test: a harmonic vibration x'' = -w0^2 x - g x' + white noise
(Langevin thermostat, friction force -m g v) has a velocity power spectrum
that peaks at w0 with full width at half maximum exactly g, which is
g/(2 pi c) in wavenumbers.  Its free ringing frequency is
sqrt(w0^2 - g^2/4), lower than w0 by g^2/(8 w0) at leading order.
Symbols: w0 angular frequency (1/ps), g friction (1/ps), nu wavenumber
(1/cm), S power spectrum, r = g/w0.  Example: the stretch of Li2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import solve_continuous_lyapunov
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf, cc

# angular frequency in rad/ps that belongs to 1 cm^-1
RAD_PS_PER_CM = 2 * np.pi * const.c * 100 * 1e-12
CM_PER_RATE = 1 / RAD_PS_PER_CM


# ---------- harmonic wavenumber of Li2 from electronic structure ----------
def li2_energy(bond):
    mol = gto.M(atom=[("Li", (0, 0, 0)), ("Li", (0, 0, bond))],
                unit="Bohr", basis="def2-tzvpp", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-12
    mf.kernel()
    solver = cc.CCSD(mf, frozen=2)
    solver.conv_tol = 1e-10
    solver.conv_tol_normt = 1e-7
    solver.max_cycle = 100
    solver.kernel()
    assert mf.converged and solver.converged
    return solver.e_tot, mol.atom_mass_list(isotope_avg=True)[0]


center = 5.1
bonds = center + 0.12 * np.arange(-3, 4)
results = [li2_energy(b) for b in bonds]
energies = np.array([e for e, _ in results])
mass_u = float(results[0][1])
u_in_me = const.atomic_mass / const.m_e
reduced_mass = 0.5 * mass_u * u_in_me
hartree_in_cm = (const.physical_constants["Hartree energy"][0]
                 / (const.h * const.c * 100))


def harmonic_fit(degree):
    poly = np.poly1d(np.polyfit(bonds - center, energies - energies.min(),
                                degree))
    shift = brentq(poly.deriv(), -0.3, 0.3)
    k = poly.deriv(2)(shift)
    return center + shift, k, np.sqrt(k / reduced_mass) * hartree_in_cm


bond_eq, force_const, nu0 = harmonic_fit(4)
assert abs(harmonic_fit(5)[2] - nu0) < 0.5
w0 = nu0 * RAD_PS_PER_CM


# ---------- spectra by quadrature of correlation functions ----------
def make_spectrum(g, which):
    """Two-sided power spectrum as a function of wavenumber.
    which = 0: position, 1: velocity; velocity variance kT/m set to 1."""
    drift = np.array([[0.0, 1.0], [-w0**2, -g]])
    noise = np.diag([0.0, 2 * g])
    cov = solve_continuous_lyapunov(drift, -noise)
    assert np.allclose([cov[1, 1], cov[0, 0] * w0**2, cov[0, 1] * w0],
                       [1, 1, 0], atol=1e-8)      # equipartition
    lam, vec = np.linalg.eig(drift.astype(complex))
    coef = vec[which] * (np.linalg.inv(vec) @ cov[:, which])
    dt = 0.0005
    half_count = int(15 / np.min(-lam.real) / dt)
    t = dt * np.arange(2 * half_count + 1)
    corr = sum(c * np.exp(z * t) for c, z in zip(coef, lam)).real
    weight = np.full(t.size, 2.0)
    weight[1::2] = 4.0
    weight[0] = weight[-1] = 1.0
    weighted = 2 * corr * weight * dt / 3
    return lambda nu: float(weighted @ np.cos(nu * RAD_PS_PER_CM * t))


def find_peak(spectrum):
    scale = spectrum(nu0)
    res = minimize_scalar(lambda nu: -spectrum(nu) / scale,
                          bounds=(0.5 * nu0, 1.5 * nu0), method="bounded",
                          options={"xatol": 1e-7})
    return res.x


def full_width(spectrum, peak, g, fraction=0.5):
    level = fraction * spectrum(peak)
    low = brentq(lambda nu: spectrum(nu) - level, 1e-3 * nu0, peak)
    high = brentq(lambda nu: spectrum(nu) - level, peak,
                  peak + 5 * g * CM_PER_RATE)
    return high - low


# ---------- free ringing from an integrated trajectory ----------
def ringing(g):
    def crossing(t, y):
        return y[0]
    crossing.direction = 1
    sol = solve_ivp(lambda t, y: [y[1], -w0**2 * y[0] - g * y[1]],
                    (0, 6.5 * 2 * np.pi / w0), [1.0, 0.0], method="DOP853",
                    rtol=1e-12, atol=1e-14, events=crossing)
    times, states = sol.t_events[0], sol.y_events[0]
    span = times[-1] - times[0]
    freq = 2 * np.pi * (len(times) - 1) / span
    decay = np.log(states[0][1] / states[-1][1]) / span
    return freq * CM_PER_RATE, decay


frictions = [1.0, 5.0, 10.0, 20.0]
rows = []
for g in frictions:
    r = g / w0
    g_cm = g * CM_PER_RATE
    s_v, s_x = make_spectrum(g, 1), make_spectrum(g, 0)
    for nu in (0.8 * nu0, nu0, 1.1 * nu0):
        w = nu * RAD_PS_PER_CM
        formula = 2 * g * w**2 / ((w0**2 - w**2)**2 + g**2 * w**2)
        assert abs(s_v(nu) / formula - 1) < 1e-5
        assert abs(s_x(nu) * w**2 / formula - 1) < 1e-5
    peak_v, peak_x = find_peak(s_v), find_peak(s_x)
    width_v = full_width(s_v, peak_v, g)
    width_x = full_width(s_x, peak_x, g)
    width_mag = full_width(s_v, peak_v, g, 0.25)
    ring_nu, decay = ringing(g)
    ring_shift = ring_nu - nu0
    ring_second = -g_cm**2 / (8 * nu0)
    assert abs(peak_v - nu0) < 1e-3
    assert abs(width_v / g_cm - 1) < 1e-5
    assert abs(width_mag / (np.sqrt(3) * g_cm) - 1) < 1e-5
    assert abs(peak_x - nu0 * np.sqrt(1 - r**2 / 2)) < 1e-3
    # neglected terms are of relative order r^4
    assert abs(width_x / g_cm - 1 - r**2 / 4) < r**4 + 1e-5
    assert abs(ring_nu - nu0 * np.sqrt(1 - r**2 / 4)) < 1e-6
    assert abs(ring_shift / ring_second - 1) < 0.1 * r**2 + 1e-4
    assert abs(decay / (g / 2) - 1) < 1e-6
    rows.append((g, width_v, peak_v - nu0, ring_shift, ring_second,
                 peak_x - nu0, width_x, width_mag, decay))

order = (np.log(rows[2][3] / rows[0][3])
         / np.log(frictions[2] / frictions[0]))
assert abs(order - 2) < 0.01

# the width stays exact when the oscillator no longer rings
g_over = 2.5 * w0
s_over = make_spectrum(g_over, 1)
width_over = full_width(s_over, find_peak(s_over), g_over)
assert abs(width_over / (g_over * CM_PER_RATE) - 1) < 1e-5


# ---------- stochastic simulation, each atom thermostatted ----------
def simulated_width(g, m1=1.0, m2=3.0, walkers=2000, steps=6000):
    """Reduced units: bond frequency 1, kT = 1; returns width of bond line."""
    rng = np.random.default_rng(7)
    dt, stride = 0.1, 5
    masses = np.array([[m1], [m2]])
    spring = m1 * m2 / (m1 + m2)
    pos = np.zeros((2, walkers))
    pos[1] = rng.standard_normal(walkers) / np.sqrt(spring)
    vel = rng.standard_normal((2, walkers)) / np.sqrt(masses)
    keep = np.exp(-g * dt)
    kick = np.sqrt((1 - keep**2) / masses)
    pull = spring * np.array([[1.0], [-1.0]]) / masses
    record = np.empty((steps // stride, walkers))
    acc = pull * (pos[1] - pos[0])
    for n in range(steps):
        vel += 0.5 * dt * acc
        pos += 0.5 * dt * vel
        vel = keep * vel + kick * rng.standard_normal((2, walkers))
        pos += 0.5 * dt * vel
        acc = pull * (pos[1] - pos[0])
        vel += 0.5 * dt * acc
        if (n + 1) % stride == 0:
            record[n // stride] = vel[1] - vel[0]
    count = record.shape[0]
    power = np.mean(np.abs(np.fft.rfft(record, 2 * count, axis=0))**2, axis=1)
    lags = int(12 / g / (dt * stride))
    corr = np.fft.irfft(power)[:lags] / (count - np.arange(lags))
    corr[0] *= 0.5
    times = dt * stride * np.arange(lags)
    omega = np.arange(0.7, 1.3, 0.0005)
    spec = np.cos(np.outer(omega, times)) @ corr
    above = omega[spec > 0.5 * spec.max()]
    return above[-1] - above[0]


g_sim = 0.1
width_sim = simulated_width(g_sim)
# sampling error of the width is about two percent
assert abs(width_sim / g_sim - 1) < 0.08

# ---------- numbers for the text ----------
print(f"width per friction of 1 ps^-1: {CM_PER_RATE:.4f} cm^-1")
print(f"same with 2 pi forgotten: {2*np.pi*CM_PER_RATE:.2f} cm^-1")
print(f"friction for width 1 cm^-1: {RAD_PS_PER_CM:.4f} ps^-1")
print("Li2, frozen-core CCSD/def2-TZVPP:")
print(f" average Li mass: {mass_u:.3f} u")
print(f" reduced mass: {reduced_mass:.1f} electron masses")
print(f" bond length: {bond_eq:.3f} bohr")
print(f" force constant: {force_const:.5f} hartree/bohr^2")
print(f" harmonic wavenumber: {nu0:.2f} cm^-1")
print(f" angular frequency w0: {w0:.3f} rad/ps")
print(f" critical friction 2 w0: {2*w0:.1f} ps^-1")
for row in rows:
    print(f"friction {row[0]:.0f} ps^-1, g/w0 = {row[0]/w0:.4f}:")
    print(f" velocity line full width: {row[1]:.3f} cm^-1")
    print(f" ringing shift, trajectory: {row[3]:.4f} cm^-1")
    print(f" ringing shift, 2nd order: {row[4]:.4f} cm^-1")
    print(f" position line peak shift: {row[5]:.4f} cm^-1")
    print(f" position line full width: {row[6]:.3f} cm^-1")
    print(f" magnitude-plot full width: {row[7]:.3f} cm^-1")
    print(f" amplitude decay rate: {row[8]:.4f} ps^-1")
print("largest velocity-peak offset below 0.001 cm^-1:",
      max(abs(row[2]) for row in rows) < 1e-3)
print(f"power of g in ringing shift: {order:.4f}")
print(f"overdamped g/w0 = {g_over/w0:.1f}: width/g = "
      f"{width_over/(g_over*CM_PER_RATE):.5f}")
print("two-atom simulation, masses 1 and 3, w0 = 1:")
print(f" friction {g_sim:.2f}, measured width {width_sim:.4f} (units of w0)")
print("OK")
```

Printed output:

```
width per friction of 1 ps^-1: 5.3088 cm^-1
same with 2 pi forgotten: 33.36 cm^-1
friction for width 1 cm^-1: 0.1884 ps^-1
Li2, frozen-core CCSD/def2-TZVPP:
 average Li mass: 6.940 u
 reduced mass: 6325.4 electron masses
 bond length: 5.150 bohr
 force constant: 0.01519 hartree/bohr^2
 harmonic wavenumber: 340.13 cm^-1
 angular frequency w0: 64.068 rad/ps
 critical friction 2 w0: 128.1 ps^-1
friction 1 ps^-1, g/w0 = 0.0156:
 velocity line full width: 5.309 cm^-1
 ringing shift, trajectory: -0.0104 cm^-1
 ringing shift, 2nd order: -0.0104 cm^-1
 position line peak shift: -0.0207 cm^-1
 position line full width: 5.309 cm^-1
 magnitude-plot full width: 9.195 cm^-1
 amplitude decay rate: 0.5000 ps^-1
friction 5 ps^-1, g/w0 = 0.0780:
 velocity line full width: 26.544 cm^-1
 ringing shift, trajectory: -0.2590 cm^-1
 ringing shift, 2nd order: -0.2589 cm^-1
 position line peak shift: -0.5183 cm^-1
 position line full width: 26.585 cm^-1
 magnitude-plot full width: 45.976 cm^-1
 amplitude decay rate: 2.5000 ps^-1
friction 10 ps^-1, g/w0 = 0.1561:
 velocity line full width: 53.088 cm^-1
 ringing shift, trajectory: -1.0374 cm^-1
 ringing shift, 2nd order: -1.0358 cm^-1
 position line peak shift: -2.0779 cm^-1
 position line full width: 53.419 cm^-1
 magnitude-plot full width: 91.952 cm^-1
 amplitude decay rate: 5.0000 ps^-1
friction 20 ps^-1, g/w0 = 0.3122:
 velocity line full width: 106.177 cm^-1
 ringing shift, trajectory: -4.1687 cm^-1
 ringing shift, 2nd order: -4.1431 cm^-1
 position line peak shift: -8.3897 cm^-1
 position line full width: 109.009 cm^-1
 magnitude-plot full width: 183.904 cm^-1
 amplitude decay rate: 10.0000 ps^-1
largest velocity-peak offset below 0.001 cm^-1: True
power of g in ringing shift: 2.0007
overdamped g/w0 = 2.5: width/g = 1.00000
two-atom simulation, masses 1 and 3, w0 = 1:
 friction 0.10, measured width 0.0990 (units of w0)
OK
```
